# Nitrogen Dependence of Magnesium Formation Energy in GaN Capped by Mg3N2, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: phase equilibrium and chemical potentials

### The question

Gallium nitride is made p-type with magnesium. A magnesium atom on a gallium site has one valence electron fewer than the gallium it replaces, so it acts as an acceptor. More nitrogen during growth should help: it makes gallium scarce in the thermodynamic sense, and a scarce element leaves its sites more readily. If nothing else changed, raising the nitrogen chemical potential by 1 eV would lower the cost of the substitution by 1 eV.

Something else does change. Nitrogen also binds magnesium, in the compound Mg$_3$N$_2$. When the magnesium supply is already as high as it can be without precipitation of this nitride, more nitrogen lowers the highest magnesium activity that can be sustained. One effect favours the dopant and the other opposes it. The question is how much of the benefit survives.

### Chemical potentials and formation energy

Let $\mu_{\rm Ga}$, $\mu_{\rm N}$ and $\mu_{\rm Mg}$ be the energies per atom at which reservoirs supply or accept the three elements. Each is measured from the element in its reference form: gallium metal, half an N$_2$ molecule, and magnesium metal. Electronvolts are used throughout.

Let $D_q$ be the energy needed to replace one gallium atom in the crystal by magnesium in charge state $q$, with both elements exchanged at their references and the Fermi level at the valence-band edge. Neutral magnesium has $D_0=D$. With the actual reservoirs, the gallium atom removed is delivered at energy $\mu_{\rm Ga}$, which adds to the cost. The magnesium atom is taken at energy $\mu_{\rm Mg}$, which is subtracted, because that energy was already present in the reservoir. A defect of charge $q$ has given $q$ electrons to the electron reservoir at the Fermi level $E_F$, measured from the valence-band edge. Hence

$$
E_f(q)=D_q+\mu_{\rm Ga}-\mu_{\rm Mg}+qE_F .
\tag{1}
$$

For the ionized acceptor, $q=-1$ and the last term is $-E_F$: a high Fermi level favours a defect that accepts an electron.

Two of the three chemical potentials can be eliminated, because two solid phases are present.

### The host fixes gallium

GaN can exchange a formula unit with the reservoirs without change of energy, so

$$
\mu_{\rm Ga}+\mu_{\rm N}=H_{\rm GaN},
\tag{2}
$$

where $H_{\rm GaN}<0$ is the formation energy per formula unit. Gallium metal must not form, so $\mu_{\rm Ga}\le 0$, and (2) then gives $\mu_{\rm N}\ge H_{\rm GaN}$. With the nitrogen reference as the upper end, the window is

$$
H_{\rm GaN}\le\mu_{\rm N}\le 0 .
\tag{3}
$$

The lower end is called Ga-rich and the upper end N-rich. These names refer to the reservoirs; the crystal stays close to equal numbers of Ga and N.

### The precipitate fixes magnesium

Mg$_3$N$_2$ does not grow as long as three magnesium and two nitrogen atoms have no more energy in the reservoirs than in the compound:

$$
3\mu_{\rm Mg}+2\mu_{\rm N}\le H_{\rm nit},
\tag{4}
$$

where $H_{\rm nit}$ is the formation energy of one Mg$_3$N$_2$ unit. Magnesium is at its cap when equality holds. Solving for $\mu_{\rm Mg}$,

$$
\mu_{\rm Mg}=\frac{H_{\rm nit}-2\mu_{\rm N}}{3}.
\tag{5}
$$

A rise of $\mu_{\rm N}$ therefore lowers the cap by two-thirds of that rise.

### The one-third result

Equation (2) gives $\mu_{\rm Ga}=H_{\rm GaN}-\mu_{\rm N}$. Inserting this and (5) into (1),

$$
E_f(q)=D_q+H_{\rm GaN}-\mu_{\rm N}
-\frac{H_{\rm nit}}{3}+\frac{2\mu_{\rm N}}{3}+qE_F .
$$

The two nitrogen terms combine as $-1+2/3=-1/3$, so

$$
E_f(q)=D_q+H_{\rm GaN}-\frac{H_{\rm nit}}{3}
-\frac{\mu_{\rm N}}{3}+qE_F .
\tag{6}
$$

At fixed temperature and fixed Fermi level,

$$
\left(\frac{\partial E_f(q)}{\partial\mu_{\rm N}}\right)_{T,E_F}=-\frac13 .
\tag{7}
$$

The gallium site becomes cheaper by the full change in $\mu_{\rm N}$, and the lowered magnesium cap takes two-thirds of it back. For neutral magnesium the Fermi level does not enter (6), so it need not be held fixed.

The binding energies set the intercept but not the slope. The slope comes from the composition of the capping phase, which matters when a different phase takes over.

### Numbers for the neutral dopant

The example uses round values in the rough range of GaN: $H_{\rm GaN}=-1.2$ eV, $H_{\rm nit}=-4.8$ eV and $D=0.8$ eV. They are inputs, not computed energies. Equation (6) gives at the Ga-rich end

$$
E_f(0)=0.8-1.2+1.6+0.4=1.6\ {\rm eV}.
$$

At the N-rich end the last term vanishes and $E_f(0)=1.2$ eV. The separate contributions, in eV, are:

| $\mu_{\rm N}$ | $\mu_{\rm Ga}$ | $\mu_{\rm Mg}$ | $E_f(0)$ |
|---:|---:|---:|---:|
| $-1.2$ | $0.0$ | $-0.8$ | $1.6$ |
| $-0.6$ | $-0.6$ | $-1.2$ | $1.4$ |
| $0.0$ | $-1.2$ | $-1.6$ | $1.2$ |

Across the whole window $\mu_{\rm N}$ rises by 1.2 eV and the formation energy falls by 0.4 eV.

### When another phase sets the cap

Magnesium metal imposes $\mu_{\rm Mg}\le0$. By (5), the nitride is the tighter limit when $H_{\rm nit}\le2\mu_{\rm N}$. This condition is hardest to meet at the lowest $\mu_{\rm N}$, so the nitride beats the metal over the whole window if

$$
H_{\rm nit}\le 2H_{\rm GaN}.
\tag{8}
$$

Here $-4.8\le-2.4$, and the condition holds with room to spare.

Suppose instead that the nitride were weakly bound, with $H_{\rm nit}=-2.0$ eV. The two limits would then cross at $\mu_{\rm N}=-1.0$ eV. Below the crossing the metal sets $\mu_{\rm Mg}=0$, the compensation by two-thirds is absent, and the slope is $-1$. Above it the slope returns to $-1/3$. Minimizing (1) numerically over all chemical potentials allowed by these limits gives the same two slopes.

A Mg–Ga intermetallic could also intervene. For a phase Mg$_a$Ga$_b$ with formation energy $H_{\rm int}$, equality in its stability limit gives

$$
\mu_{\rm Mg}=\frac{H_{\rm int}-b\mu_{\rm Ga}}{a}
=\frac{H_{\rm int}-b(H_{\rm GaN}-\mu_{\rm N})}{a}.
$$

This cap rises with $\mu_{\rm N}$, whereas the nitride cap falls. The intermetallic is therefore most dangerous at the Ga-rich end, where $\mu_{\rm Ga}=0$. There it would replace the nitride only if $H_{\rm int}/a$ lay below $-0.8$ eV per magnesium atom. If it did take over, the slope of $E_f$ would be $-1-b/a$, steeper than $-1$. This treats solids of fixed composition; at the 1300 K used below both metals are molten, and the competing metallic phase would be a Mg–Ga melt.

### When no phase sets the cap

If there is too little magnesium to form any precipitate, equality in (4) is lost. All the magnesium sits in the crystal, its amount is set by the supply, and $\mu_{\rm Mg}$ adjusts until (1) is consistent with that amount. For neutral magnesium at fixed concentration the formation energy then does not change with $\mu_{\rm N}$. The one-third law describes a solubility limit, not every doped crystal.

A delayed precipitation is a different case. If Mg$_3$N$_2$ is slow to nucleate, $\mu_{\rm Mg}$ can exceed (5) by some excess. A constant excess lowers $E_f$ by a constant and leaves (7) intact; an excess that itself varies with $\mu_{\rm N}$ does not.

### When the Fermi level moves

At the temperature and the modest densities of the example below, most of the dissolved magnesium is ionized, and ionized magnesium helps to determine $E_F$. (With the same parameters, a degeneracy factor of 4 for neutral magnesium and only holes as balancing charge, neutral magnesium would become the majority above a total of about $3.5\times10^{19}$ cm$^{-3}$.) The Fermi level then cannot be held fixed by decree.

Consider dilute charged defects $i$ with charges $q_i$ and concentrations

$$
c_i=N_s\exp\!\left[-\frac{e_i(\mu_{\rm N})+q_iE_F}{kT}\right],
\qquad s_i=\frac{de_i}{d\mu_{\rm N}} .
\tag{9}
$$

Here $N_s$ is the density of available sites, $e_i$ is the formation energy at $E_F=0$, and $s_i$ is its nitrogen slope. Holes and electrons have densities $p$ and $n$. In the nondegenerate regime $p\propto e^{-E_F/kT}$ and $n\propto e^{E_F/kT}$. Charge neutrality requires

$$
p-n+\sum_i q_ic_i=0 .
\tag{10}
$$

Write $F'=dE_F/d\mu_{\rm N}$. Differentiation gives

$$
\frac{dp}{d\mu_{\rm N}}=-\frac{p}{kT}F',\quad
\frac{dn}{d\mu_{\rm N}}=\frac{n}{kT}F',\quad
\frac{dc_i}{d\mu_{\rm N}}=-\frac{c_i}{kT}(s_i+q_iF').
$$

Put these into the derivative of (10) and multiply by $-kT$:

$$
(p+n)F'+\sum_i q_ic_is_i+F'\sum_i q_i^2c_i=0,
$$

and therefore

$$
F'=-\frac{\sum_i q_ic_is_i}{p+n+\sum_i q_i^2c_i}.
\tag{11}
$$

The total slope for Mg$^-$ is $-1/3-F'$, because its formation energy contains $-E_F$. If Mg$^-$, with concentration $A$, is the only charged defect, then $q=-1$ and $s=-1/3$. The numerator sum is $+A/3$, and

$$
\frac{dE_f(-1)}{d\mu_{\rm N}}
=-\frac13+\frac{A/3}{p+n+A}
=-\frac13\,\frac{p+n}{p+n+A}.
\tag{12}
$$

The sign has a direct meaning. More nitrogen admits more acceptors, the acceptors pull the Fermi level down, and a lower Fermi level makes the next ionized acceptor more expensive.

Two limits follow. If Mg$^-$ is far scarcer than the intrinsic carriers, $A\ll p+n$ and the slope is $-1/3$. If holes balance the acceptors and electrons are negligible, $p=A$ and the slope is $-1/6$. In this second case only one-sixth of a rise in nitrogen potential reaches the formation energy of the ionized dopant.

## Second derivation: counting atoms in a crystal open to nitrogen

### What is carried over

The symbols are as before. $D$ is the neutral substitution energy at elemental references; $H_{\rm GaN}$ and $H_{\rm nit}$ are the formation energies of GaN and Mg$_3$N$_2$ per formula unit; $\mu_{\rm N}$ is the nitrogen chemical potential; $E_F$ is the Fermi level above the valence-band edge; and $A$ and $p$ are the densities of Mg$^-$ and holes. The first derivation gave a slope of $-1/3$ at fixed $E_F$, and $-1/6$ for Mg$^-$ balanced by holes. The second uses neither $\mu_{\rm Ga}$ nor $\mu_{\rm Mg}$.

### A fixed stock of metal atoms

Take $G$ gallium atoms and $M$ magnesium atoms in a vessel that exchanges only nitrogen with its surroundings. Let $m$ magnesium atoms be dissolved on gallium sites, all neutral. The other $M-m$ atoms form $(M-m)/3$ units of Mg$_3$N$_2$. All gallium is in the crystal, which therefore has $G+m$ cation sites and as many nitrogen sites, all filled.

Relative to the elements, the energy is

$$
E=(G+m)H_{\rm GaN}+mD+\frac{M-m}{3}H_{\rm nit}.
\tag{13}
$$

The first term builds a pure crystal of $G+m$ units, and the second replaces $m$ of its gallium atoms. The dissolved atoms are taken to be independent. The number of nitrogen atoms in the two solids is

$$
N_{\rm N}=G+m+\frac{2(M-m)}{3}.
\tag{14}
$$

The dissolved atoms can be arranged in $W=(G+m)!/(G!\,m!)$ ways. At fixed temperature and nitrogen potential, equilibrium minimizes

$$
\Omega=E-\mu_{\rm N}N_{\rm N}-kT\ln W .
\tag{15}
$$

For large numbers, Stirling's formula gives

$$
\ln W=(G+m)\ln(G+m)-G\ln G-m\ln m ,
$$

where the linear terms have cancelled. Its derivative with respect to $m$ is

$$
\ln(G+m)+1-\ln m-1=-\ln x,\qquad x=\frac{m}{G+m}.
$$

Here $x$ is the fraction of cation sites occupied by magnesium. From (14), $dN_{\rm N}/dm=1-2/3=1/3$. Setting $d\Omega/dm=0$,

$$
H_{\rm GaN}+D-\frac{H_{\rm nit}}{3}-\frac{\mu_{\rm N}}{3}+kT\ln x=0 .
\tag{16}
$$

The terms other than $kT\ln x$ are the neutral formation energy found before, so $x=e^{-E_f(0)/kT}$ with the same slope of $-1/3$. The second derivative of $\Omega$ is $kT[1/m-1/(G+m)]>0$, so the solution is a minimum.

The factor now has a material meaning. Dissolving one magnesium atom consumes one-third of a Mg$_3$N$_2$ unit:

$$
\tfrac13\,{\rm Mg_3N_2}+\tfrac13\,{\rm N}
\longrightarrow {\rm Mg\ and\ N\ on\ GaN\ lattice\ sites}.
\tag{17}
$$

The precipitate brings two-thirds of a nitrogen atom per magnesium, but the new lattice unit needs a whole one. The reservoir supplies the missing third, and it is for this third that the nitrogen potential counts.

If the solution of (16) asks for more magnesium than the vessel contains, the minimum lies at the boundary $m=M$. All the magnesium is dissolved and the precipitate disappears. The undersaturated case thus follows from the same function.

At 1300 K, $kT=0.112$ eV. Minimizing (15) numerically with the example's energies gives $x=6.27\times10^{-7}$ at the Ga-rich end and $2.23\times10^{-5}$ at the N-rich end. The slope recovered from these fractions is

$$
-\frac{0.112\,\ln(2.23\times10^{-5}/6.27\times10^{-7})}{1.2}
=-0.333 .
$$

Phase equilibrium and atom counting both give a slope of $-1/3$ for neutral magnesium at the Mg$_3$N$_2$ solubility limit, and the first derivation gives $-1/6$ for ionized magnesium balanced by holes. What remains is to treat ionized magnesium by the same counting, with holes, nitrogen vacancies or hydrogen as the balancing charge, and to examine a growth example, the effect of nitrogen pressure and the limits of the model.
